# Surface hopping from the adiabatic gap: the Belyaev–Lebedev probability: verification in Python

```python
# RESULT UNDER TEST: the Belyaev-Lebedev probability of an adiabatic hop,
#     p = exp(-(pi/(2 hbar)) * sqrt(Z0**3 / Z2)),
# Z0 = adiabatic gap at its minimum in time, Z2 = second time derivative there.
# It is exact for a linear crossing with constant coupling and approximate
# for Tully's single (SAC) and double (DAC) avoided crossings.
# Atomic units: hbar = 1, energy hartree (Eh), length bohr (a0), mass m_e.
import numpy as np
from scipy import constants

MASS = 2000.0
SA, SB, SC, SD = 0.01, 1.6, 0.005, 1.0
DA, DB, DC, DD, DE = 0.10, 0.28, 0.015, 0.06, 0.05


def single(x, stretch=1.0):
    """V11, V22, V12 of the single crossing. A stretch above 1 keeps the
    central slope and coupling but lengthens the region where they hold."""
    rise = 1 - np.exp(-SB * np.abs(x) / stretch)
    v11 = np.sign(x) * SA * stretch * rise
    return v11, -v11, SC * np.exp(-SD * (x / stretch)**2)


def double(x):
    """The same three functions for the double crossing."""
    return 0 * x, DE - DA * np.exp(-DB * x**2), DC * np.exp(-DD * x**2)


def gap_of(model, x):
    v11, v22, v12 = model(x)
    return np.sqrt((v11 - v22)**2 + 4 * v12**2)


def surface(model, x, side):
    """side = -1 lower adiabat, 0 mean surface, +1 upper adiabat."""
    v11, v22, _ = model(x)
    return (v11 + v22) / 2 + side * gap_of(model, x) / 2


def gap_histories(model, energy, side=0):
    """Velocity-Verlet paths, one per energy; returns gaps and time steps."""
    def acceleration(x):
        d = 1e-4
        return -(surface(model, x + d, side)
                 - surface(model, x - d, side)) / (2 * d * MASS)
    x = np.full(len(energy), -6.0)
    v = np.sqrt(2 * (energy - surface(model, x, side)) / MASS)
    dt = 0.002 / v
    acc = acceleration(x)
    gaps = [gap_of(model, x)]
    while x.min() < 6.0:
        assert len(gaps) < 30000, "trajectory failed to cross"
        x = x + v * dt + acc * dt**2 / 2
        new = acceleration(x)
        v = v + (acc + new) * dt / 2
        acc = new
        gaps.append(gap_of(model, x))
    return np.array(gaps), dt


def gap_minima(gap, dt):
    """Three-point search; each row holds Z0, Z2 and the hop probability."""
    before, here, after = gap[:-2], gap[1:-1], gap[2:]
    rows = []
    for i in np.where((here < before) & (here <= after))[0]:
        bend = after[i] - 2 * here[i] + before[i]
        z0 = here[i] - (after[i] - before[i])**2 / (8 * bend)
        z2 = bend / dt**2
        rows.append((z0, z2, np.exp(-np.pi / 2 * np.sqrt(z0**3 / z2))))
    return np.array(rows)


def propagator(hz, hx, dt):
    """Ordered product of exp(-i dt (hz sigma_z + hx sigma_x)), 2**n steps."""
    w = np.sqrt(hz**2 + hx**2)
    c, s = np.cos(w * dt), np.sin(w * dt) / w
    u = np.empty((len(w), 2, 2), complex)
    u[:, 0, 0], u[:, 1, 1] = c - 1j * s * hz, c + 1j * s * hz
    u[:, 0, 1] = u[:, 1, 0] = -1j * s * hx
    while len(u) > 1:
        u = u[1::2] @ u[0::2]
    return u[0]


def adiabatic_hop(u, start, end):
    """Lower-to-upper probability; start and end are pairs (hz, hx)."""
    def states(pair):
        hz, hx = pair
        return np.linalg.eigh(np.array([[hz, hx], [hx, -hz]]))[1]
    return abs(states(end)[:, 1] @ u @ states(start)[:, 0])**2


def fields(model, x):
    v11, v22, v12 = model(x)
    return (v11 - v22) / 2, v12


def path_propagator(model, energy, left, right, n=2**14):
    """Electronic propagation along the mean-surface classical path."""
    dx = (right - left) / n
    x = left + dx * (np.arange(n) + 0.5)
    v = np.sqrt(2 * (energy - surface(model, x, 0)) / MASS)
    hz, hx = fields(model, x)
    return propagator(hz, hx, dx / v)


def scattering(model, energy, edge=13.0, n=6501):
    """Two-channel Numerov solution with waves incident from the left.
    Returns transmission[energy, out, in] and the worst flux error."""
    x = np.linspace(-edge, edge, n)
    h = x[1] - x[0]
    v11, v22, v12 = model(x)
    f = h * h * 2 * MASS / 12

    def wave_numbers(i):
        return np.sqrt(2 * MASS * (energy[:, None]
                                   - np.array([v11[i], v22[i]])))

    def entries(i):
        return (1 + f * (energy - v11[i]), 1 + f * (energy - v22[i]),
                -f * v12[i])

    def weight(i, psi):
        a, d, b = entries(i)
        return np.stack([a[:, None] * psi[:, 0] + b * psi[:, 1],
                         b * psi[:, 0] + d[:, None] * psi[:, 1]], axis=1)

    def unweight(i, g):
        a, d, b = entries(i)
        det = (a * d - b * b)[:, None]
        return np.stack([(d[:, None] * g[:, 0] - b * g[:, 1]) / det,
                         (a[:, None] * g[:, 1] - b * g[:, 0]) / det], axis=1)

    k_right, k_left = wave_numbers(-1), wave_numbers(0)
    eye = np.eye(2)[None]
    outer = weight(n - 1, eye * np.ones((len(energy), 1, 1), complex))
    inner = weight(n - 2, eye * np.exp(-1j * k_right * h)[:, None, :])
    for i in range(n - 2, 0, -1):
        psi = unweight(i, inner)
        outer, inner = inner, 12 * psi - 10 * inner - outer
    psi_edge = unweight(0, inner)
    phase = (k_left * h)[:, :, None]
    incoming = (psi - psi_edge * np.exp(-1j * phase)) / (2j * np.sin(phase))
    t = np.linalg.inv(incoming)
    r = (psi_edge - incoming) @ t
    trans = abs(t)**2 * k_right[:, :, None] / k_left[:, None, :]
    refl = abs(r)**2 * k_left[:, :, None] / k_left[:, None, :]
    return trans, np.max(abs((trans + refl).sum(axis=1) - 1))


# ---- Linear crossing: the formula must be exact ----
coupling, rate, t_end, n_t = 0.3, 1.0, 30.0, 2**15
dt = 2 * t_end / n_t
t = -t_end + dt * (np.arange(n_t) + 0.5)
u = propagator(rate * t / 2, coupling + 0 * t, dt)
p_linear = adiabatic_hop(u, (-rate * t_end / 2, coupling),
                         (rate * t_end / 2, coupling))
samples = np.array([-0.013, -0.003, 0.007])
p_gap = gap_minima(np.sqrt((rate * samples)**2 + 4 * coupling**2), 0.01)[0, 2]
assert abs(p_linear - p_gap) < 1e-3


# Same gap at every time, but the field direction turns half as far.
def half_turn(time):
    z = np.sqrt((rate * time)**2 + 4 * coupling**2)
    angle = np.arctan2(2 * coupling, rate * time) / 2
    return z * np.cos(angle) / 2, z * np.sin(angle) / 2


p_half_turn = adiabatic_hop(propagator(*half_turn(t), dt),
                            half_turn(-t_end), half_turn(t_end))
assert abs(p_half_turn - p_gap) > 0.05
print("Linear model (hbar=1): V = %.2f, rate = %.2f" % (coupling, rate))
print("  hop, propagated      = %.5f" % p_linear)
print("  hop, from three gaps = %.5f" % p_gap)
print("  same gap, half turn  = %.5f" % p_half_turn)

# ---- Single crossing ----
print("Mass = %.0f m_e" % MASS)
print("SAC: A=%.3f Eh, B=%.1f/a0, C=%.3f Eh, D=%.1f/a0^2" % (SA, SB, SC, SD))
k_s = np.array([12.0, 16.0, 20.0, 25.0, 30.0])
e_s = k_s**2 / (2 * MASS) - SA
gaps, steps = gap_histories(single, e_s)
found = [gap_minima(gaps[:, j], steps[j]) for j in range(len(k_s))]
assert all(len(rows) == 1 for rows in found)
p_s = np.array([rows[0, 2] for rows in found])
trans_s, flux_s = scattering(single, e_s)
q_s = trans_s[:, 0, 0]
el_s = np.array([adiabatic_hop(path_propagator(single, e, -13.0, 13.0),
                               fields(single, -13.0), fields(single, 13.0))
                 for e in e_s])
print("SAC hops: k(1/a0), quantum, electronic, gap formula")
for row in zip(k_s, q_s, el_s, p_s):
    print("  %4.0f  %.4f  %.4f  %.4f" % row)
assert flux_s < 1e-3
assert np.max(abs(q_s - trans_s[:, 1, 1])) < 1e-3  # up equals down
assert np.max(abs(el_s - q_s)) < 0.06   # classical-path approximation
# Model error of the hop formula: bounded only for the faster passages.
assert np.max(abs(p_s - q_s)[k_s >= 20]) < 0.12

# Straightening the diabatic path at the same speeds must remove the error.
speeds = np.sqrt(2 * e_s / MASS)
print("SAC stretched: factor, largest error of gap formula")
stretch_errors = []
for factor in (1.0, 4.0, 16.0):
    def stretched(x):
        return single(x, factor)
    edge = 6 * factor
    near = np.array([-0.0013, -0.0003, 0.0007])
    errors = []
    for e, v in zip(e_s, speeds):
        exact = adiabatic_hop(
            path_propagator(stretched, e, -edge, edge, 2**16),
            fields(stretched, -edge), fields(stretched, edge))
        estimate = gap_minima(gap_of(stretched, near), 0.001 / v)[0, 2]
        errors.append(abs(exact - estimate))
    stretch_errors.append(max(errors))
    print("  %4.0f  %.4f" % (factor, stretch_errors[-1]))
assert stretch_errors[-1] < 0.04
assert stretch_errors[-1] < stretch_errors[0] / 3

j = 2
z0, z2, p_work = found[j][0]
speed = speeds[j]
bend_x = z0 * z2 / speed**2
bend_formula = 4 * SA**2 * SB**2 - 8 * SC**2 * SD
assert abs(bend_x / bend_formula - 1) < 0.01  # kink: first order in the step
p_lz = np.exp(-2 * np.pi * SC**2 / (2 * SA * SB * speed))
coarse = gap_minima(gaps[4::10, j], 10 * steps[j])
assert len(coarse) == 1 and abs(coarse[0, 2] - p_work) < 0.02
ev = constants.physical_constants["Hartree energy in eV"][0]
fs = constants.physical_constants["atomic unit of time"][0] * 1e15
print("SAC worked case, k = %.0f /a0" % k_s[j])
print("  total energy      = %.5f Eh" % e_s[j])
print("  speed at crossing = %.6f a.u." % speed)
print("  Z0 = %.6f Eh = %.4f eV" % (z0, z0 * ev))
print("  Z'' = %.4e a.u." % z2)
print("  Z0*Z''/v^2 = %.4e Eh^2/a0^2" % bend_x)
print("  4A^2B^2-8C^2D = %.4e Eh^2/a0^2" % bend_formula)
print("  exponent = %.4f" % (-np.log(p_work)))
print("  hop from gap = %.4f" % p_work)
print("  Landau-Zener, diabatic input = %.4f" % p_lz)
print("  time step = %.4f fs" % (steps[j] * fs))
print("  hop with 10x time step = %.4f" % coarse[0, 2])

active = []
for side in (-1, 1):
    g, s = gap_histories(single, e_s[:1], side)
    active.append(gap_minima(g[:, 0], s[0])[0, 2])
assert active[0] > active[1] + 0.02
print("SAC k = %.0f /a0, path on active surface:" % k_s[0])
print("  gap formula up %.4f, down %.4f" % tuple(active))
print("  quantum     up %.4f, down %.4f" % (q_s[0], trans_s[0, 1, 1]))

# ---- Double crossing ----
print("DAC: A=%.2f Eh, B=%.2f/a0^2, C=%.3f Eh" % (DA, DB, DC))
print("     D=%.2f/a0^2, E0=%.2f Eh" % (DD, DE))
k_d = np.array([20.0, 24.0, 28.0, 34.0, 40.0])
e_d = k_d**2 / (2 * MASS)


def double_hops(energy):
    g, s = gap_histories(double, energy)
    rows = [gap_minima(g[:, i], s[i]) for i in range(len(energy))]
    assert all(len(r) == 2 for r in rows)
    p = np.array([r[:, 2] for r in rows])
    assert np.max(abs(p[:, 0] - p[:, 1])) < 2e-3
    return p[:, 0], p[:, 0] * (1 - p[:, 1]) + p[:, 1] * (1 - p[:, 0])


p_d, sum_d = double_hops(e_d)
trans_d, flux_d = scattering(double, e_d)
q_d = trans_d[:, 1, 0]
half_d, el_d, mean_d = [], [], []
edge_fields, centre = fields(double, 13.0), fields(double, 0.0)
period = 2 * np.pi / gap_of(double, 0.0)
for e in e_d:
    first = path_propagator(double, e, -13.0, 0.0)
    second = path_propagator(double, e, 0.0, 13.0)
    p_half = adiabatic_hop(first, edge_fields, centre)
    whole = adiabatic_hop(second @ first, edge_fields, edge_fields)
    waits = []
    for wait in period * np.arange(8) / 8:
        pause = propagator(np.array([centre[0]]), np.array([centre[1]]), wait)
        waits.append(adiabatic_hop(second @ pause @ first,
                                   edge_fields, edge_fields))
    assert whole <= 4 * p_half * (1 - p_half) + 1e-5
    assert abs(np.mean(waits) - 2 * p_half * (1 - p_half)) < 1e-5
    half_d.append(p_half)
    el_d.append(whole)
    mean_d.append(np.mean(waits))
half_d, el_d = np.array(half_d), np.array(el_d)
print("DAC one passage: k(1/a0), electronic, gap formula")
for row in zip(k_d, half_d, p_d):
    print("  %4.0f  %.4f  %.4f" % row)
print("DAC both: k(1/a0), quantum, electronic, phase mean, 2p(1-p)")
for row in zip(k_d, q_d, el_d, mean_d, sum_d):
    print("  %4.0f  %.4f  %.4f  %.4f  %.4f" % row)
assert flux_d < 1e-3
assert np.max(abs(half_d - p_d)) < 0.10  # model error, one passage
assert np.max(abs(el_d - q_d)) < 0.08    # classical-path approximation

k_scan = np.linspace(18.0, 50.0, 65)
e_scan = k_scan**2 / (2 * MASS)
_, sum_scan = double_hops(e_scan)
trans_scan, flux_scan = scattering(double, e_scan)
q_scan = trans_scan[:, 1, 0]
ratio = q_scan / sum_scan
low, high = np.argmin(ratio), np.argmax(ratio)
print("DAC scan, k = %.0f to %.0f /a0: extremes of quantum/2p(1-p)"
      % (k_scan[0], k_scan[-1]))
for i in (low, high):
    print("  k=%.1f: quantum %.4f, 2p(1-p) %.4f, ratio %.3f"
          % (k_scan[i], q_scan[i], sum_scan[i], ratio[i]))
print("Largest flux error = %.1e" % max(flux_s, flux_d, flux_scan))
assert flux_scan < 1e-3
assert ratio[low] < 0.3 and ratio[high] > 1.4
print("success")
```

It prints:

```
Linear model (hbar=1): V = 0.30, rate = 1.00
  hop, propagated      = 0.56807
  hop, from three gaps = 0.56807
  same gap, half turn  = 0.20680
Mass = 2000 m_e
SAC: A=0.010 Eh, B=1.6/a0, C=0.005 Eh, D=1.0/a0^2
SAC hops: k(1/a0), quantum, electronic, gap formula
    12  0.2184  0.2196  0.3412
    16  0.3590  0.3599  0.4742
    20  0.4932  0.4936  0.5610
    25  0.6237  0.6239  0.6355
    30  0.7155  0.7156  0.6880
SAC stretched: factor, largest error of gap formula
     1  0.1218
     4  0.0250
    16  0.0056
SAC worked case, k = 20 /a0
  total energy      = 0.09000 Eh
  speed at crossing = 0.009487 a.u.
  Z0 = 0.010000 Eh = 0.2721 eV
  Z'' = 7.3865e-06 a.u.
  Z0*Z''/v^2 = 8.2072e-04 Eh^2/a0^2
  4A^2B^2-8C^2D = 8.2400e-04 Eh^2/a0^2
  exponent = 0.5780
  hop from gap = 0.5610
  Landau-Zener, diabatic input = 0.5961
  time step = 0.0051 fs
  hop with 10x time step = 0.5523
SAC k = 12 /a0, path on active surface:
  gap formula up 0.3735, down 0.3021
  quantum     up 0.2184, down 0.2184
DAC: A=0.10 Eh, B=0.28/a0^2, C=0.015 Eh
     D=0.06/a0^2, E0=0.05 Eh
DAC one passage: k(1/a0), electronic, gap formula
    20  0.0934  0.0853
    24  0.1384  0.1293
    28  0.1871  0.1735
    34  0.2601  0.2369
    40  0.3273  0.2939
DAC both: k(1/a0), quantum, electronic, phase mean, 2p(1-p)
    20  0.0446  0.0375  0.1694  0.1561
    24  0.1350  0.1416  0.2386  0.2250
    28  0.5483  0.5513  0.3042  0.2868
    34  0.6374  0.6358  0.3849  0.3614
    40  0.2917  0.2906  0.4404  0.4152
DAC scan, k = 18 to 50 /a0: extremes of quantum/2p(1-p)
  k=50.0: quantum 0.0000, 2p(1-p) 0.4692, ratio 0.000
  k=30.5: quantum 0.6809, 2p(1-p) 0.3205, ratio 2.124
Largest flux error = 8.6e-07
success
```
